# Why a Leaky Bilayer with Matched Relaxation Times Stores No Interface Charge: a program that tests the result

```python
# RESULT UNDER TEST
# Two ohmic dielectric layers in series carry a steady current density J.
# The free charge per area at their interface is s = J*(tau2 - tau1), where
# tau = permittivity/conductivity. It vanishes for equal tau although J does not.
# Symbols: eps permittivity, sig conductivity, E field, D displacement,
# q free charge per area at the nodes between thin cells, pol fixed polarization.
# The x axis runs from layer 1 to layer 2. SI units inside, engineering units
# in the printout. Simulation time is measured in units of tau of layer 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.sparse import coo_matrix

eps0, qe, kB = const.epsilon_0, const.e, const.k
temperature = 300.0
volt = 1.6
d1 = d2 = 100e-6
eps1, sig1 = 100 * eps0, 1e-4
ratio = 0.6
eps2, sig2 = ratio * eps1, ratio * sig1
tau1, tau2 = eps1 / sig1, eps2 / sig2
CELLS = 5
MID = CELLS - 1          # node at the interface of the two layers


def two_layers(a, b):
    return np.r_[np.full(CELLS, float(a)), np.full(CELLS, float(b))]


def cell_fields(q, eps, width, voltage, pol):
    """Fields from Gauss's law at each node and the total voltage."""
    d_rel = np.r_[0.0, np.cumsum(q)]
    d_first = (voltage - np.sum(width * (d_rel - pol) / eps)) / np.sum(width / eps)
    return (d_first + d_rel - pol) / eps


def evolve(eps, sig, width, times, q0=None, pol=None, wave=None):
    """Integrate charge conservation: dq/dt = current in - current out."""
    q0 = np.zeros(len(eps) - 1) if q0 is None else q0
    pol = np.zeros(len(eps)) if pol is None else pol
    wave = (lambda t: volt) if wave is None else wave

    def rate(t, q):
        current = sig * cell_fields(q, eps, width, wave(t), pol)
        return -tau1 * np.diff(current)

    sol = solve_ivp(rate, (0.0, times[-1]), q0, t_eval=times, method="DOP853",
                    rtol=1e-10, atol=1e-17, max_step=0.5)
    assert sol.success
    return sol.y


times = np.r_[np.linspace(0.0, 4.0, 9), 40.0]
width = two_layers(d1 / CELLS, d2 / CELLS)
no_pol = np.zeros(2 * CELLS)

# Matched stack: current flows, no free charge appears at any time.
eps_m, sig_m = two_layers(eps1, eps2), two_layers(sig1, sig2)
q_m = evolve(eps_m, sig_m, width, times)
E_m0 = cell_fields(q_m[:, 0], eps_m, width, volt, no_pol)
E_m = cell_fields(q_m[:, -1], eps_m, width, volt, no_pol)
J_m = sig1 * E_m[0]
D_m = eps1 * E_m[0]
assert J_m > 0.1 * sig1 * volt / (d1 + d2)
assert np.max(np.abs(q_m)) < 1e-12 * D_m
assert np.allclose(E_m0, E_m, rtol=1e-10)
assert np.isclose(J_m, volt / (d1 / sig1 + d2 / sig2), rtol=1e-10)

# Bound charge from the polarizations of the two layers survives.
bound = -((eps2 - eps0) * E_m[-1] - (eps1 - eps0) * E_m[0])
assert np.isclose(bound, eps0 * (E_m[-1] - E_m[0]), rtol=1e-7)
assert abs(bound) > 1e-3 * D_m

# Mismatched stacks, with equal and unequal thickness: full time course of the charge.
for e2, s2, thick2 in ((eps2, sig1, d2), (eps1, sig2, 1.5 * d2),
                       (0.5 * eps1, 1.7 * sig1, 0.4 * d2)):
    w = two_layers(d1 / CELLS, thick2 / CELLS)
    q = evolve(two_layers(eps1, e2), two_layers(sig1, s2), w, times)
    J_final = volt / (d1 / sig1 + thick2 / s2)
    T_relax = (eps1 / d1 + e2 / thick2) / (sig1 / d1 + s2 / thick2)
    law = J_final * (e2 / s2 - tau1) * (1 - np.exp(-times * tau1 / T_relax))
    assert np.max(np.abs(q[MID] - law)) < 1e-7 * np.max(np.abs(law))
    assert np.max(np.abs(np.delete(q, MID, axis=0))) < 1e-9 * np.max(np.abs(law))

# Comparison stack used in the example: equal conductivities.
eps_c, sig_c = two_layers(eps1, eps2), two_layers(sig1, sig1)
q_c = evolve(eps_c, sig_c, width, times)
E_c0 = cell_fields(q_c[:, 0], eps_c, width, volt, no_pol)
E_c = cell_fields(q_c[:, -1], eps_c, width, volt, no_pol)
assert np.isclose(E_c0[0] / E_c0[-1], eps2 / eps1, rtol=1e-10)
assert np.isclose(E_c[0] / E_c[-1], 1.0, rtol=1e-7)
T_c = (eps1 / d1 + eps2 / d2) / (sig1 / d1 + sig1 / d2)

# Any waveform: in a matched stack initial charge only decays.
def wave(t):
    return volt * (1 + 0.7 * np.sin(3 * t))


q_start = 1e-6 * np.random.default_rng(2).normal(size=2 * CELLS - 1)
short = times[:-1]
q_w = evolve(eps_m, sig_m, width, short, q0=q_start, wave=wave)
assert np.allclose(q_w, q_start[:, None] * np.exp(-short), rtol=1e-6, atol=1e-13)
q_wc = evolve(eps_c, sig_c, width, short, wave=wave)
assert np.max(np.abs(q_wc[MID])) > 0.1 * D_m

# Fixed polarization step: free charge appears even for equal ratios.
pol_step = 1e-2
pol = two_layers(0.0, pol_step)
q_p = evolve(eps_m, sig_m, width, times, pol=pol)
assert np.allclose(q_p[MID], pol_step * (1 - np.exp(-times)), atol=1e-7 * pol_step)
q_pc = evolve(eps_c, sig_c, width, times, pol=pol)
J_pc = sig1 * cell_fields(q_pc[:, -1], eps_c, width, volt, pol)[0]
assert np.isclose(q_pc[MID, -1] - pol_step, J_pc * (eps2 / sig1 - tau1), rtol=1e-4)

# Smooth junction: charge density follows J * d(tau)/dx.
n_grad = 80
length = d1 + d2
h = length / n_grad
x_cell = (np.arange(n_grad) + 0.5) * h
x_node = np.arange(1, n_grad) * h


def step_shape(x):
    return 1 / (1 + np.exp(-(x - length / 2) / (length / 12)))


def eps_of(x):
    return eps1 * (1 - 0.4 * step_shape(x))


def sig_of(x):
    return sig1 * (1 - 0.6 * step_shape(x) ** 2)


w_grad = np.full(n_grad, h)
late = np.array([0.0, 60.0])
q_g = evolve(eps_of(x_cell), sig_of(x_cell), w_grad, late)[:, -1]
E_g = cell_fields(q_g, eps_of(x_cell), w_grad, volt, np.zeros(n_grad))
J_g = np.mean(sig_of(x_cell) * E_g)
tiny = 1e-20
tau_slope = np.imag(eps_of(x_node + 1j * tiny) / sig_of(x_node + 1j * tiny)) / tiny
graded_error = np.max(np.abs(q_g / h - J_g * tau_slope)) / np.max(np.abs(J_g * tau_slope))
assert graded_error < 0.01      # finite cell width
q_gm = evolve(eps_of(x_cell), eps_of(x_cell) / tau1, w_grad, late)[:, -1]
assert np.max(np.abs(q_gm)) < 1e-11 * D_m


# Porous solid: one eighth of a periodic cube with a central cubic pore.
# Returns effective/solid coefficient for a given pore/solid coefficient.
def pore_factor(n, k_pore):
    k = np.ones((n, n, n))
    m = 2 * n // 3
    k[:m, :m, :m] = k_pore
    idx = np.arange(n ** 3).reshape(n, n, n)
    diag = np.zeros((n, n, n))
    diag[0] += 2 * k[0]
    diag[-1] += 2 * k[-1]
    diag = diag.ravel()
    rows, cols, vals = [], [], []
    for axis in range(3):
        lo, hi = np.arange(n - 1), np.arange(1, n)
        a, b = k.take(lo, axis).ravel(), k.take(hi, axis).ravel()
        i, j = idx.take(lo, axis).ravel(), idx.take(hi, axis).ravel()
        g = 2 * a * b / (a + b)
        diag += np.bincount(i, g, n ** 3) + np.bincount(j, g, n ** 3)
        rows += [i, j]
        cols += [j, i]
        vals += [-g, -g]
    rows.append(idx.ravel())
    cols.append(idx.ravel())
    vals.append(diag)
    A = coo_matrix((np.concatenate(vals),
                    (np.concatenate(rows), np.concatenate(cols)))).tocsr()
    rhs = np.zeros((n, n, n))
    rhs[-1] = 2 * k[-1]
    # conjugate gradients with diagonal preconditioning
    phi = np.zeros(n ** 3)
    r = rhs.ravel().copy()
    z = r / diag
    p = z.copy()
    rz = r @ z
    target = 1e-20 * rz
    for _ in range(3000):
        Ap = A @ p
        alpha = rz / (p @ Ap)
        phi += alpha * p
        r -= alpha * Ap
        z = r / diag
        rz_new = r @ z
        if rz_new < target:
            break
        p = z + (rz_new / rz) * p
        rz = rz_new
    else:
        raise AssertionError("pore solver did not converge")
    top = phi.reshape(n, n, n)[-1]
    return np.sum(2 * k[-1] * (1 - top)) / n


side = 2 / 3
insulating = 1e-8               # stands for zero conductivity in the pore
g_sig = {n: pore_factor(n, insulating) for n in (24, 48)}
g_eps = {n: pore_factor(n, eps0 / eps1) for n in (24, 48)}
tube_bound = 1 - side ** 2
plane_bound = 1 / (side / (1 - side ** 2) + 1 - side)
assert tube_bound < g_sig[48] < plane_bound
mismatch = {n: g_eps[n] / g_sig[n] - 1 for n in (24, 48)}
assert 0 < mismatch[48] < 0.05
assert abs(mismatch[48] - mismatch[24]) < 0.1 * mismatch[48]
eps_real = two_layers(eps1, eps2 * (1 + mismatch[48]))
q_real = evolve(eps_real, sig_m, width, times)[MID, -1]
assert np.isclose(q_real / D_m, mismatch[48], rtol=1e-5)

# Sizes of other neglected effects; material inputs are rough.
mobility = 0.1e-4               # m2/Vs
optical_eps = 6.5
conductivity_heat = 3.0         # W/(m K)
activation = 0.5                # eV
breakdown = 1e7                 # V/m
gap = 3.0                       # eV
eps_axis, eps_plane = 170.0, 90.0
texture = 0.01                  # change of the mean squared axis cosine
E1, E2 = E_m[0], E_m[-1]
density = sig1 / (qe * mobility)
debye = np.sqrt(eps1 * kB * temperature / (qe ** 2 * density))
injection = 9 / 8 * eps1 * mobility * E1 ** 2 / d1 / J_m
lowering = np.sqrt(qe * np.array([E1, E2]) / (np.pi * eps0 * optical_eps))
lowering_kT = lowering * qe / (kB * temperature)
trap_shift = np.exp(lowering_kT[1] - lowering_kT[0]) - 1
heat_rise = J_m * volt * length / (8 * conductivity_heat)
heat_shift = activation * qe * heat_rise / (kB * temperature ** 2)
texture_shift = texture * (eps_axis - eps_plane) / (eps1 / eps0)
assert max(injection, trap_shift, heat_shift, texture_shift, debye / d1) < 0.1
assert E2 < 0.01 * breakdown and gap / E2 > d2

nC = 1e5                        # C/m2 to nC/cm2
print(f"Voltage: {volt:.2f} V; temperature: {temperature:.0f} K")
print(f"Thickness of layers 1, 2: {d1*1e6:.0f}, {d2*1e6:.0f} um")
print(f"Relative permittivity 1, 2: {eps1/eps0:.1f}, {eps2/eps0:.1f}")
print(f"Conductivity 1, 2: {sig1/100:.2e}, {sig2/100:.2e} S/cm")
print(f"Ratio tau 1, 2: {tau1*1e6:.3f}, {tau2*1e6:.3f} us")
print("MATCHED STACK")
print(f"Fields at switch-on 1, 2: {E_m0[0]/100:.2f}, {E_m0[-1]/100:.2f} V/cm")
print(f"Steady fields 1, 2: {E1/100:.2f}, {E2/100:.2f} V/cm")
print(f"Steady current density: {J_m*0.1:.4f} mA/cm2")
print(f"Displacement 1, 2: {D_m*nC:.4f}, {eps2*E2*nC:.4f} nC/cm2")
print(f"Largest free interface charge / D: {np.max(np.abs(q_m[MID]))/D_m:.1e}")
print(f"Bound interface charge: {bound*nC*1000:.3f} pC/cm2")
print("COMPARISON STACK (equal conductivities)")
print(f"Conductivity of layer 2: {sig_c[-1]/100:.2e} S/cm")
print(f"Ratio tau of layer 2: {eps2/sig1*1e6:.3f} us")
print(f"Fields at switch-on 1, 2: {E_c0[0]/100:.2f}, {E_c0[-1]/100:.2f} V/cm")
print(f"Steady fields 1, 2: {E_c[0]/100:.2f}, {E_c[-1]/100:.2f} V/cm")
print(f"Steady current density: {sig1*E_c[0]*0.1:.4f} mA/cm2")
print(f"Displacement 1, 2: {eps1*E_c[0]*nC:.4f}, {eps2*E_c[-1]*nC:.4f} nC/cm2")
print(f"Free interface charge: {q_c[MID,-1]*nC:.4f} nC/cm2")
print(f"Relaxation time T: {T_c*1e6:.3f} us")
print("OTHER CHECKS")
print(f"Fixed polarization step: {pol_step*100:.2f} uC/cm2")
print(f"Free charge it attracts, matched: {q_p[MID,-1]*100:.4f} uC/cm2")
print(f"Graded junction, largest relative error: {graded_error:.1e}")
print("NEGLECTED EFFECTS")
print(f"Pore volume fraction: {side**3:.3f}")
print(f"Pore factor, conductivity: {g_sig[48]:.4f}")
print(f"Pore factor, permittivity: {g_eps[48]:.4f}")
print(f"Mesh shift of conductivity factor: {g_sig[48]-g_sig[24]:.1e}")
print(f"Pore mismatch tau2/tau1 - 1: {100*mismatch[48]:.3f} %")
print(f"Mesh shift of mismatch: {100*(mismatch[48]-mismatch[24]):.4f} %")
print(f"Interface charge if porous layer is treated as uniform: {q_real*nC*1000:.2f} pC/cm2")
print(f"Rough mobility: {mobility*1e4:.2f} cm2/Vs")
print(f"Carrier density: {density*1e-6:.2e} cm-3")
print(f"Debye length: {debye*1e6:.2f} um")
print(f"Injected / ohmic current: {100*injection:.2f} %")
print(f"Rough optical permittivity: {optical_eps:.1f} (relative)")
print(f"Trap lowering 1, 2: {lowering_kT[0]:.3f}, {lowering_kT[1]:.3f} kT")
print(f"Conductivity-ratio shift from traps, all escapes along field: {100*trap_shift:.2f} %")
print(f"Rough heat conductivity: {conductivity_heat:.1f} W/(m K)")
print(f"Temperature rise inside stack: {heat_rise:.1e} K")
print(f"Rough activation energy: {activation:.2f} eV")
print(f"Conductivity shift from heating: {100*heat_shift:.1e} %")
print(f"Rough permittivity along, across axis: {eps_axis:.0f}, {eps_plane:.0f}")
print(f"Assumed texture change in mean cos^2: {texture:.2f}")
print(f"Permittivity shift from texture, upper estimate: {100*texture_shift:.2f} %")
print(f"Rough breakdown field: {breakdown*1e-8:.2f} MV/cm")
print(f"Largest layer field / breakdown: {E2/breakdown:.1e}")
print(f"Rough band gap: {gap:.1f} eV")
print(f"Tunnelling length gap/(e E2): {gap/E2*1e6:.0f} um")
print("all assertions hold")
```

Printed output:

```
Voltage: 1.60 V; temperature: 300 K
Thickness of layers 1, 2: 100, 100 um
Relative permittivity 1, 2: 100.0, 60.0
Conductivity 1, 2: 1.00e-06, 6.00e-07 S/cm
Ratio tau 1, 2: 8.854, 8.854 us
MATCHED STACK
Fields at switch-on 1, 2: 60.00, 100.00 V/cm
Steady fields 1, 2: 60.00, 100.00 V/cm
Steady current density: 0.0600 mA/cm2
Displacement 1, 2: 0.5313, 0.5313 nC/cm2
Largest free interface charge / D: 1.2e-16
Bound interface charge: 3.542 pC/cm2
COMPARISON STACK (equal conductivities)
Conductivity of layer 2: 1.00e-06 S/cm
Ratio tau of layer 2: 5.313 us
Fields at switch-on 1, 2: 60.00, 100.00 V/cm
Steady fields 1, 2: 80.00, 80.00 V/cm
Steady current density: 0.0800 mA/cm2
Displacement 1, 2: 0.7083, 0.4250 nC/cm2
Free interface charge: -0.2833 nC/cm2
Relaxation time T: 7.083 us
OTHER CHECKS
Fixed polarization step: 1.00 uC/cm2
Free charge it attracts, matched: 1.0000 uC/cm2
Graded junction, largest relative error: 6.2e-04
NEGLECTED EFFECTS
Pore volume fraction: 0.296
Pore factor, conductivity: 0.5956
Pore factor, permittivity: 0.6015
Mesh shift of conductivity factor: 9.9e-04
Pore mismatch tau2/tau1 - 1: 0.995 %
Mesh shift of mismatch: -0.0105 %
Interface charge if porous layer is treated as uniform: 5.28 pC/cm2
Rough mobility: 0.10 cm2/Vs
Carrier density: 6.24e+13 cm-3
Debye length: 1.51 um
Injected / ohmic current: 0.60 %
Rough optical permittivity: 6.5 (relative)
Trap lowering 1, 2: 0.089, 0.115 kT
Conductivity-ratio shift from traps, all escapes along field: 2.63 %
Rough heat conductivity: 3.0 W/(m K)
Temperature rise inside stack: 8.0e-06 K
Rough activation energy: 0.50 eV
Conductivity shift from heating: 5.2e-05 %
Rough permittivity along, across axis: 170, 90
Assumed texture change in mean cos^2: 0.01
Permittivity shift from texture, upper estimate: 0.80 %
Rough breakdown field: 0.10 MV/cm
Largest layer field / breakdown: 1.0e-03
Rough band gap: 3.0 eV
Tunnelling length gap/(e E2): 300 um
all assertions hold
```
